# Lifshitz Free Energy of Silicon across Silica by a Controlled Matsubara Sum: test program

```python
"""Lifshitz free energy per area of two half-spaces (walls) across a layer.
Result under test:
  F(d) = kT/(2 pi) sum'_n int k dk sum_p ln(1 - r_p^2 exp(-2 kappa_m d)),
with the n = 0 term at half weight and p = TM, TE.
d: layer thickness (m); T: temperature (K); E = hbar*xi_n: Matsubara energy
(eV); q = xi_n/c (1/m); x = 2*kappa_m*d; eps: permittivity at imaginary
frequency; F < 0 is attraction. Walls are silicon, the layer is silica.
Material parameters are rough typical values.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import zeta
import mpmath

KB, EV = const.k, const.e
HBAR_C = const.hbar * const.c / EV          # eV m
SI_STRENGTH, SI_RES = 10.7, 4.34            # -, eV
UV_STRENGTH, UV_RES = 1.10, 13.4            # -, eV
IR_STRENGTH, IR_RES = 1.80, 0.10            # -, eV


def silicon(E, res=SI_RES):
    return 1 + SI_STRENGTH / (1 + (E / res)**2)


def silica(E, uv=UV_RES, ir=IR_RES):
    return (1 + UV_STRENGTH / (1 + (E / uv)**2)
            + IR_STRENGTH / (1 + (E / ir)**2))


def vacuum(E):
    return 1.0 + 0.0 * E


def reflection(km, q, es, em):
    ks = np.sqrt(km**2 + (es - em) * q**2)
    tm = (es * km - em * ks) / (es * km + em * ks)
    te = (km - ks) / (km + ks)
    return tm, te


def matsubara_energy(n, T):
    return 2 * np.pi * KB * T * n / EV


def setup(d, T, wall, layer, n_max, cut, nodes):
    n = np.arange(n_max + 1)
    E = matsubara_energy(n, T)
    q, es, em = E / HBAR_C, wall(E), layer(E)
    u, w = np.polynomial.legendre.leggauss(nodes)
    s = (u + 1) / 2
    x = (2 * d * np.sqrt(em) * q)[:, None] + cut * s**3
    wx = 1.5 * cut * s**2 * w
    r = reflection(x / (2 * d), q[:, None], es[:, None], em[:, None])
    half = np.where(n == 0, 0.5, 1.0)
    return x, wx, r, half


def energy_terms(d, T, wall=silicon, layer=silica, n_max=600, cut=30.0,
                 nodes=60):
    """Rows TM, TE; columns n; J/m^2, half weight included."""
    x, wx, r, half = setup(d, T, wall, layer, n_max, cut, nodes)
    pref = KB * T / (8 * np.pi * d**2)
    return np.array([pref * half * (np.log1p(-rp**2 * np.exp(-x)) * x @ wx)
                     for rp in r])


def free_energy(d, T, **kw):
    return energy_terms(d, T, **kw).sum()


def pressure(d, T, n_max=600, cut=40.0, nodes=80):
    x, wx, r, half = setup(d, T, silicon, silica, n_max, cut, nodes)
    total = 0.0
    for rp in r:
        y = rp**2 * np.exp(-x)
        total += np.sum(half * ((x**2 * y / (1 - y)) @ wx))
    return -KB * T / (8 * np.pi * d**3) * total


def li3(y):
    return sum(y**m / m**3 for m in range(1, 121))


d0, T0 = 3e-9, 300.0
N_REF = 4000
n_all = np.arange(N_REF + 1)
E_all = matsubara_energy(n_all, T0)
E1 = E_all[1]
weight = np.where(n_all == 0, 0.5, 1.0)
delta = ((silicon(E_all) - silica(E_all))
         / (silicon(E_all) + silica(E_all)))
ref_terms = energy_terms(d0, T0, n_max=N_REF, cut=50.0, nodes=120)
F_ref = ref_terms.sum()
F0 = free_energy(d0, T0)
assert abs(F0 / F_ref - 1) < 1e-5

# Maxwell field matching at the two faces against 1 - r^2 exp(-2 kappa d)
det_error = 0.0
for n in (1, 10, 60):
    for k in (0.02 / d0, 0.7 / d0):
        E = matsubara_energy(n, T0)
        q, es, em = E / HBAR_C, silicon(E), silica(E)
        km, ks = np.sqrt(k**2 + em * q**2), np.sqrt(k**2 + es * q**2)
        rs = reflection(km, q, es, em)
        for rp, gm, gs in ((rs[0], km / em, ks / es), (rs[1], km, ks)):
            gm, gs = gm / km, gs / km

            def determinant(a):
                return np.linalg.det(np.array([
                    [1, -a, -1, 0], [gs, -gm * a, gm, 0],
                    [0, 1, a, -1], [0, gm, -gm * a, gs]]))
            a = np.exp(-km * d0)
            ratio = determinant(a) / determinant(0.0)
            det_error = max(det_error, abs(ratio - (1 - rp**2 * a**2)))
assert det_error < 1e-11

# Real-frequency interface modes (no retardation) against Matsubara sum
w = Polynomial([0.0, 1.0])                  # squared mode energy, eV^2
A, B, C = SI_RES**2, UV_RES**2, IR_RES**2
poly_s = (A - w + SI_STRENGTH * A) * (B - w) * (C - w)
poly_m = (A - w) * ((B - w) * (C - w) + UV_STRENGTH * B * (C - w)
                    + IR_STRENGTH * C * (B - w))


def mode_energy(a):
    """Sum over modes of ln(2 sinh(E/2kT)) for a = +-exp(-k d)."""
    roots = (poly_s * (1 + a) + poly_m * (1 - a)).roots()
    assert np.max(np.abs(np.imag(roots))) < 1e-8
    assert np.min(np.real(roots)) > 0
    y = np.sqrt(np.real(roots)) * EV / (KB * T0)
    return np.sum(y / 2 + np.log1p(-np.exp(-y)))


u, wu = np.polynomial.legendre.leggauss(80)
s = (u + 1) / 2
xs, wxs = 40 * s**3, 60 * s**2 * wu
far = 2 * mode_energy(0.0)
mode_int = sum(wi * xi * (mode_energy(np.exp(-xi / 2))
                          + mode_energy(-np.exp(-xi / 2)) - far)
               for xi, wi in zip(xs, wxs))
F_modes = KB * T0 / (8 * np.pi * d0**2) * mode_int
nr_sum = np.sum(weight * li3(delta**2))
F_nr = -KB * T0 / (8 * np.pi * d0**2) * nr_sum
F_nr_full = -KB * T0 / (8 * np.pi * d0**2) * np.sum(li3(delta**2))
assert abs(F_modes / F_nr - 1) < 1e-5
assert abs(F_modes / F_nr_full - 1) > 1e-3   # full weight must fail

# Static term in closed form; static TE vanishes
F_static = -KB * T0 / (16 * np.pi * d0**2) * float(
    mpmath.polylog(3, delta[0]**2))
assert abs(ref_terms[0, 0] / F_static - 1) < 1e-8
assert abs(ref_terms[1, 0]) < 1e-15 * abs(F_static)

# Direct integral over wavevector, without the change of variable
for n in (1, 5, 40):
    E = matsubara_energy(n, T0)
    qd, es, em = E / HBAR_C * d0, silicon(E), silica(E)

    def integrand(y):
        a, b = np.sqrt(y*y + em * qd**2), np.sqrt(y*y + es * qd**2)
        tm = (es * a - em * b) / (es * a + em * b)
        te = (a - b) / (a + b)
        z = np.exp(-2 * a)
        return y * (np.log1p(-tm**2 * z) + np.log1p(-te**2 * z))
    value = quad(integrand, 0, 25, points=[0.01, 0.1, 1, 5],
                 epsabs=1e-12, epsrel=1e-10, limit=300)[0]
    direct = KB * T0 / (2 * np.pi * d0**2) * value
    assert abs(direct / ref_terms[:, n].sum() - 1) < 1e-6

# Ideal-metal limit at low temperature, static TE term restored by hand
dm, Tm = 1e-6, 30.0
F_metal = free_energy(dm, Tm, wall=lambda E: 1e14 + 0 * E, layer=vacuum,
                      n_max=500, cut=40.0, nodes=100)
F_metal -= KB * Tm * zeta(3) / (16 * np.pi * dm**2)
F_casimir = -np.pi**2 * const.hbar * const.c / (720 * dm**3)
metal_ratio = F_metal / F_casimir
assert abs(metal_ratio - 1) < 2e-4

# Pressure against a central difference of the free energy
h = 1e-3 * d0
P0 = pressure(d0, T0)
slope = (free_energy(d0 + h, T0, cut=40.0, nodes=80)
         - free_energy(d0 - h, T0, cut=40.0, nodes=80)) / (2 * h)
assert abs(-slope / P0 - 1) < 1e-5

# Reflection bound and the two truncation bounds
assert np.all(delta > 0) and np.all(np.diff(delta[50:]) < 0)
_, _, r_grid, _ = setup(d0, T0, silicon, silica, N_REF, 50.0, 60)
for rp in r_grid:
    assert np.all(np.abs(rp) <= delta[:, None] + 1e-12)
pref4 = KB * T0 / (4 * np.pi * d0**2)


def delta_squared(n):
    E = E1 * n
    return ((silicon(E) - silica(E)) / (silicon(E) + silica(E)))**2


frequency_rows = []
for N in (50, 100, 200, 400, 600):
    lost = abs(ref_terms[:, N + 1:].sum())
    integral = quad(lambda v: delta_squared(N / v) * N / v**2, 0, 1,
                    epsabs=1e-14)[0]
    bound = pref4 * zeta(3) * integral
    assert lost <= bound
    frequency_rows.append((N, E1 * N, lost / abs(F_ref),
                           bound / abs(F_ref)))
wavevector_rows = []
for X in (5.0, 10.0, 15.0):
    F_cut = free_energy(d0, T0, n_max=N_REF, cut=X, nodes=120)
    lost = abs(F_ref - F_cut)
    bound = (pref4 * (X + 1) * np.exp(-X) / (1 - np.exp(-X))
             * np.sum(weight * delta**2))
    assert lost <= bound + 1e-9 * abs(F_ref)
    wavevector_rows.append((X, X / (2 * d0) * 1e-9, lost / abs(F_ref),
                            bound / abs(F_ref)))
node_rows = []
for nodes in (8, 16, 32):
    F_node = free_energy(d0, T0, n_max=N_REF, cut=30.0, nodes=nodes)
    node_rows.append((nodes, abs(F_node / F_ref - 1)))
assert node_rows[-1][1] < 1e-6

# Thickness dependence and retardation
thickness_rows = []
for d in (3e-9, 10e-9, 30e-9, 100e-9):
    F = free_energy(d, T0, nodes=100)
    nonretarded = -KB * T0 / (8 * np.pi * d**2) * nr_sum
    thickness_rows.append((d * 1e9, F * 1e3, -12 * np.pi * d**2 * F * 1e21,
                           F / nonretarded))
assert np.all(np.diff([row[3] for row in thickness_rows]) < 0)

# Effects left out of the model, and energy scales for comparison
carriers, mass_ratio = 1e25, 0.26           # 1/m^3, -
plasma = const.hbar / EV * np.sqrt(
    carriers * EV**2 / (const.epsilon_0 * mass_ratio * const.m_e))


def doped_silicon(E):
    safe = np.where(E > 0, E, 1.0)
    return np.where(E > 0, silicon(E) + (plasma / safe)**2, 1e14)


F_doped = free_energy(d0, T0, wall=doped_silicon)
assert F_doped < F0
F_shifted = [free_energy(d0, T0, wall=lambda E: silicon(E, SI_RES * a),
                         layer=lambda E: silica(E, UV_RES * b))
             for a in (0.9, 1.1) for b in (0.9, 1.1)]
F_ir = free_energy(d0, T0, layer=lambda E: silica(E, ir=IR_RES / 2))
F_thin, F_thick = (free_energy(d0 + e, T0) for e in (-0.3e-9, 0.3e-9))
F_hot = free_energy(d0, 400.0)
gap = 0.3e-9
F_gap = free_energy(gap, T0, wall=silica, layer=vacuum, n_max=N_REF)
bond_density, bond_energy = 4.6e18, 4.5     # 1/m^2, eV
W_bond = bond_density * bond_energy * EV

cumulative = np.cumsum(ref_terms.sum(axis=0)) / F_ref
n_half = int(np.argmax(cumulative >= 0.5))


def percent(F):
    return 100 * (F / F0 - 1)


print(f"oxide thickness {d0*1e9:.1f} nm, temperature {T0:.0f} K")
print(f"Si: strength {SI_STRENGTH}, resonance {SI_RES} eV")
print(f"SiO2 electronic: strength {UV_STRENGTH}, resonance {UV_RES} eV")
print(f"SiO2 lattice: strength {IR_STRENGTH}, resonance {IR_RES} eV")
print(f"static permittivity Si {silicon(0.0):.2f}, SiO2 {silica(0.0):.2f}")
print(f"first Matsubara energy {E1:.4f} eV")
print(f"contrast Delta at n=0: {delta[0]:.4f}, n=1: {delta[1]:.4f}")
print("production run: N=600, X=30, 60 nodes")
print(f"free energy F {F0*1e3:.5f} mJ/m2")
print(f"reference F (N=4000, X=50, 120 nodes) {F_ref*1e3:.5f} mJ/m2")
print(f"pressure P {P0*1e-6:.4f} MPa")
print(f"static term, half weight {F_static*1e3:.6f} mJ/m2")
print(f"static share of F {100*F_static/F_ref:.3f} %")
print(f"TE share of F {100*ref_terms[1].sum()/F_ref:.4f} %")
print(f"half of F reached at n={n_half}, energy {E_all[n_half]:.2f} eV")
print(f"non-retarded F, Matsubara {F_nr*1e3:.6f} mJ/m2")
print(f"non-retarded F, mode sum {F_modes*1e3:.6f} mJ/m2")
print(f"non-retarded F, full n=0 weight {F_nr_full*1e3:.6f} mJ/m2")
print(f"largest field-matching error {det_error:.1e}")
print(f"ideal-metal ratio to Casimir energy {metal_ratio:.6f}")
print("frequency cut: N, energy eV, relative loss, bound")
for row in frequency_rows:
    print("  %d  %.1f  %.2e  %.2e" % row)
print("wavevector cut: X, X/(2d) 1/nm, relative loss, bound")
for row in wavevector_rows:
    print("  %.0f  %.2f  %.2e  %.2e" % row)
print("quadrature at X=30: nodes, relative error")
for row in node_rows:
    print("  %d  %.1e" % row)
print("d nm, F mJ/m2, Hamaker -12 pi d^2 F in zJ, F/F_nonretarded")
for row in thickness_rows:
    print("  %.0f  %.4e  %.2f  %.4f" % row)
print(f"doping {carriers*1e-6:.0e} cm-3, mass {mass_ratio} m_e")
print(f"carrier plasma energy {plasma:.3f} eV")
print(f"change of |F|, doping, upper estimate {percent(F_doped):+.2f} %")
print(f"change, electronic resonances +-10 %: "
      f"{percent(max(F_shifted)):+.1f} to {percent(min(F_shifted)):+.1f} %")
print(f"change, lattice resonance halved {percent(F_ir):+.2f} %")
print(f"change, oxide 0.3 nm thinner {percent(F_thin):+.1f} %")
print(f"change, oxide 0.3 nm thicker {percent(F_thick):+.1f} %")
print(f"change, 400 K, same permittivities {percent(F_hot):+.3f} %")
print(f"SiO2/vacuum/SiO2, gap {gap*1e9:.1f} nm: F {F_gap*1e3:.1f} mJ/m2")
print(f"siloxane: {bond_density*1e-18:.1f} per nm2, {bond_energy} eV each")
print(f"siloxane bond energy per area {W_bond*1e3:.0f} mJ/m2")
print(f"siloxane energy / |F| {W_bond/abs(F0):.0f}")
print("no test failed")
```

Output:

```
oxide thickness 3.0 nm, temperature 300 K
Si: strength 10.7, resonance 4.34 eV
SiO2 electronic: strength 1.1, resonance 13.4 eV
SiO2 lattice: strength 1.8, resonance 0.1 eV
static permittivity Si 11.70, SiO2 3.90
first Matsubara energy 0.1624 eV
contrast Delta at n=0: 0.5000, n=1: 0.6366
production run: N=600, X=30, 60 nodes
free energy F -0.29155 mJ/m2
reference F (N=4000, X=50, 120 nodes) -0.29155 mJ/m2
pressure P -0.2026 MPa
static term, half weight -0.002366 mJ/m2
static share of F 0.812 %
TE share of F 0.5406 %
half of F reached at n=18, energy 2.92 eV
non-retarded F, Matsubara -0.310666 mJ/m2
non-retarded F, mode sum -0.310666 mJ/m2
non-retarded F, full n=0 weight -0.313033 mJ/m2
largest field-matching error 3.3e-16
ideal-metal ratio to Casimir energy 1.000030
frequency cut: N, energy eV, relative loss, bound
  50  8.1  9.06e-02  2.73e-01
  100  16.2  6.98e-03  2.48e-02
  200  32.5  1.50e-04  7.73e-04
  400  65.0  1.54e-06  1.94e-05
  600  97.5  8.88e-08  2.97e-06
wavevector cut: X, X/(2d) 1/nm, relative loss, bound
  5  0.83  3.61e-02  8.31e-02
  10  1.67  4.41e-04  1.02e-03
  15  2.50  4.30e-06  9.99e-06
quadrature at X=30: nodes, relative error
  8  5.9e-03
  16  2.2e-07
  32  4.1e-11
d nm, F mJ/m2, Hamaker -12 pi d^2 F in zJ, F/F_nonretarded
  3  -2.9155e-01  98.92  0.9385
  10  -2.1296e-02  80.28  0.7617
  30  -1.4328e-03  48.61  0.4612
  100  -4.7816e-05  18.03  0.1710
doping 1e+19 cm-3, mass 0.26 m_e
carrier plasma energy 0.230 eV
change of |F|, doping, upper estimate +3.69 %
change, electronic resonances +-10 %: -13.5 to +16.7 %
change, lattice resonance halved +0.74 %
change, oxide 0.3 nm thinner +24.5 %
change, oxide 0.3 nm thicker -18.1 %
change, 400 K, same permittivities -0.087 %
SiO2/vacuum/SiO2, gap 0.3 nm: F -19.2 mJ/m2
siloxane: 4.6 per nm2, 4.5 eV each
siloxane bond energy per area 3317 mJ/m2
siloxane energy / |F| 11375
no test failed
```
